**Q.** Two coupled electronic states never become degenerate along the nuclear path. What crossing is there for a contour to go around?

**A.** There is one at complex time. Let the nuclei move classically at constant speed, $x=vt$, and let the two diabatic energies be linear in $x$ with slope difference $dF$. Their mean multiplies both amplitudes by the same phase, so I drop it. I write $\alpha=v\,dF$ and label the states so that $\alpha>0$. The coupling $V$ is constant, and the phases of the basis states are chosen so that it is real and positive. With $\hbar=1$,

$$H(t)=\begin{pmatrix}\alpha t/2 & V\\ V & -\alpha t/2\end{pmatrix},\qquad E_\pm=\pm\tfrac12\sqrt{\alpha^2t^2+4V^2}.$$

For real $t$ the gap is at least $2V$. It vanishes at $t=\pm t_c$, where $t_c=2iV/\alpha$, or in position at $x_c=vt_c=2iV/dF$.

**Q.** Which probability do you want?

**A.** The system starts in diabatic state 1 at $t\to-\infty$, and I ask for the probability $P$ that it is still there at $t\to+\infty$. State 1 has energy $\alpha t/2$, so it is the lower adiabatic state at early times and the upper one at late times. Staying in the diabatic state is therefore a hop between adiabatic states, and $1-P$ is the probability of following the lower adiabatic curve.

**Q.** The Schrödinger equation is posed on the real time axis. May you leave it?

**A.** Yes, because its coefficients are polynomials in $t$, so its solutions are analytic for all finite complex $t$. I first remove a phase common to both amplitudes, $c_1=Ae^{-i\alpha t^2/4}$ and $c_2=Be^{-i\alpha t^2/4}$. The derivative of the phase contributes $+\tfrac12\alpha t$ to the left side of each equation:

$$iA'+\tfrac12\alpha tA=\tfrac12\alpha tA+VB,\qquad iB'+\tfrac12\alpha tB=VA-\tfrac12\alpha tB.$$

Hence

$$A'=-iVB,\qquad B'=i\alpha tB-iVA. \tag{1}$$

On the real axis the phase has modulus one, so $|A|^2+|B|^2=1$ there.

**Q.** Off the real axis that phase is no phase at all. Amplitudes can become enormous. Why should a large arc be harmless?

**A.** Take $t=x+iy$ and follow $N=|A|^2+|B|^2$ along a horizontal line. For an analytic function the $x$ derivative is the ordinary derivative, so (1) gives

$$\partial_x|A|^2=2\,\mathrm{Re}(A^*A')=2V\,\mathrm{Im}(A^*B),$$

$$\partial_x|B|^2=2\,\mathrm{Re}(B^*B')=-2\alpha y|B|^2+2V\,\mathrm{Im}(B^*A).$$

Since $\mathrm{Im}(B^*A)=-\mathrm{Im}(A^*B)$, the coupling terms cancel in the sum:

$$\partial_xN=-2\alpha y|B|^2. \tag{2}$$

For $y>0$ state 2 behaves like a state with loss, and $N$ cannot increase to the right. If $N\to1$ at the far left of every such line, then $N\le1$ in the whole upper half plane.

**Q.** That "if" is the whole difficulty. You know the initial condition on the real axis. A component that is negligible there may grow exponentially above it.

**A.** It may, so I need the solution itself. Differentiate the second equation of (1) and insert the first:

$$B''-i\alpha tB'+(V^2-i\alpha)B=0. \tag{3}$$

With $\nu=V^2/\alpha$, I claim that a solution is

$$B(t)=\int_0^\infty e^{pt}f(p)\,dp,\qquad f(p)=p^{i\nu}e^{ip^2/(2\alpha)}, \tag{4}$$

taken along the ray $p=re^{i\pi/4}$. There $ip^2=-r^2$, so the integral converges for every complex $t$.

To check (3), write $te^{pt}=\partial_pe^{pt}$ and integrate by parts:

$$-i\alpha tB'=-i\alpha\int_0^\infty pf\,\partial_p e^{pt}\,dp=i\alpha\int_0^\infty e^{pt}(pf)'\,dp.$$

The boundary term vanishes at both ends. The left side of (3) is then the integral of $e^{pt}$ times

$$p^2f+i\alpha(f+pf')+(V^2-i\alpha)f=p^2f+i\alpha pf'+V^2f.$$

Because $f'=(i\nu/p+ip/\alpha)f$, we have $i\alpha pf'=-V^2f-p^2f$, and the sum is zero. The second equation of (1) defines the partner $A=(i\alpha tB-B')/(iV)$. Differentiating it and using (3) gives $A'=V^2B/(iV)=-iVB$, as required.

**Q.** And what does it do at the far left?

**A.** Put $w=-t$ and let $\mathrm{Re}\,w\to+\infty$ at fixed $y\ge0$. Then $\arg w$ tends to zero from below, and on the ray $|e^{pt}|=|e^{-pw}|\le e^{-r|w|/\sqrt2}$. Only small $r$ matters, so I replace the Gaussian factor by 1. Since $|e^{-r^2/(2\alpha)}-1|\le r^2/(2\alpha)$, the error in $B$ is at most of order $|w|^{-3}$. The substitution $q=pw$, with the ray turned back to the positive real axis, leaves a gamma function:

$$B=\Gamma(1+i\nu)\,w^{-1-i\nu}+O(|w|^{-3}).$$

The same estimate with one more power of $p$ gives $B'=O(|w|^{-2})$. Therefore

$$A=\frac{\alpha t}{V}B+\frac{i}{V}B'=-\frac{\alpha}{V}\Gamma(1+i\nu)\,w^{-i\nu}+O(|w|^{-2}).$$

Here $|w^{-i\nu}|=e^{\nu\arg w}\to1$. After division of both functions by $(\alpha/V)|\Gamma(1+i\nu)|$, we have $|A|\to1$ and $B\to0$ on every line with $y\ge0$. That is the missing condition.

**Q.** Could the physical solution be a different one that also has $B\to0$ on the real axis?

**A.** No, apart from a constant phase. For two solutions let $D=A_1B_2-A_2B_1$. Equation (1) gives $D'=i\alpha tD$, so $|D|$ is constant on the real axis. If both $B_1$ and $B_2$ vanish at $-\infty$ while the $A$'s stay bounded, that constant is zero, and the solutions are proportional.

So $N\le1$, and in particular $|B|\le1$, throughout the closed upper half plane.

**Q.** A bound on $B$ is not yet a value for $A$. What do you integrate around the arc?

**A.** A quantity that is nearly constant at large $|t|$. Define

$$K(t)=t^{i\nu}\left(A+\frac{V}{\alpha t}B\right),\qquad 0\le\arg t\le\pi.$$

Its derivative is

$$K'=t^{i\nu}\left[\frac{i\nu}{t}A+\frac{i\nu V}{\alpha t^2}B+A'+\frac{V}{\alpha t}B'-\frac{V}{\alpha t^2}B\right].$$

From (1), $A'=-iVB$ and $VB'/(\alpha t)=iVB-i\nu A/t$. The terms in $VB$ and in $A/t$ cancel, leaving

$$K'=\frac V\alpha(i\nu-1)\,t^{i\nu-2}B. \tag{5}$$

Now integrate over the upper semicircle from $-R$ to $R$, with $R>|t_c|$, so that the path passes above the complex crossing. On it $|t^{i\nu}|=e^{-\nu\arg t}\le1$ and $|B|\le1$, and its length is $\pi R$. Hence

$$|K(R)-K(-R)|\le\frac{\pi V\sqrt{1+\nu^2}}{\alpha R}\;\longrightarrow\;0. \tag{6}$$

**Q.** If $K$ is the same at both ends, where does any suppression come from?

**A.** From the factor $t^{i\nu}$. At the left end $\arg t=\pi$ and $|t^{i\nu}|=e^{-\pi\nu}$. At the right end $\arg t=0$ and the modulus is 1. The term in $B/t$ vanishes at both ends as $R\to\infty$. With $|A(-\infty)|=1$,

$$|A(+\infty)|=e^{-\pi\nu}.$$

Squaring, and restoring $\hbar$ through $\nu=V^2/(\hbar\alpha)$, gives

$$\boxed{P=\exp\left(-\frac{2\pi V^2}{\hbar\,v\,dF}\right)}$$

No step assumed that $V$ is small or that the motion is slow. For weak coupling or fast passage, $P\approx1-2\pi V^2/(\hbar v\,dF)$ and the electrons mostly keep their diabatic character. For slow passage $P$ tends to zero and the system follows the lower adiabatic curve.

**Q.** By going below the axis you would have $\arg t=-\pi$ at the left end, and the same argument would give $e^{+\pi\nu}$.

**A.** The same argument is not available there. For $y<0$ equation (2) makes $N$ grow to the right, so the bound on $B$ is lost. The result $e^{+\pi\nu}>1$ would also contradict conservation of probability.

The size of the effect is easy to see for $\nu=0.2$. At $|t|=4/\sqrt\alpha$ and $45^\circ$ above the positive real axis, $N=0.394$. At the mirror point below the axis, $N=8.8\times10^6$.

**Q.** Your proof uses a power of $t$. I still do not see the adiabatic energies, or why $t_c$ should matter.

**A.** The power is the energy integral in disguise. On the arc, take the branch

$$\varepsilon(t)=\frac{\alpha t}{2}\sqrt{1+\frac{4V^2}{\alpha^2t^2}}=\frac{\alpha t}{2}+\frac{V^2}{\alpha t}+\dots,$$

with the principal root, whose cut joins $-t_c$ to $t_c$. The omitted terms are $t^{-3}$, $t^{-5}$ and so on. They and the linear term have even antiderivatives, which are equal at $\pm R$. Only $1/t$ contributes, and $\int dt/t=i(0-\pi)$, so

$$\int_{\rm arc}\varepsilon\,dt=-\frac{i\pi V^2}{\alpha},\qquad \left|e^{-i\int\varepsilon\,dt}\right|=e^{-\pi\nu}.$$

Next, shrink the arc onto the real axis and the upper half of the cut. This branch equals $E_-$ on the negative real axis and $E_+$ on the positive one, so the two real-axis integrals cancel. Put $t=i\tau$ on the cut. The path goes up its left side, where $\varepsilon=-\tfrac12\sqrt{4V^2-\alpha^2\tau^2}$, and down its right side, where the sign is positive. Each side gives $-\tfrac i2I$, with

$$I=\int_0^{2V/\alpha}\sqrt{4V^2-\alpha^2\tau^2}\,d\tau=\frac{4V^2}{\alpha}\int_0^{\pi/2}\cos^2\chi\,d\chi=\frac{\pi V^2}{\alpha},$$

where $\tau=(2V/\alpha)\sin\chi$. The small turn around $t_c$ adds nothing, because $\varepsilon$ vanishes there. Since $\int_0^{t_c}(E_+-E_-)\,dt=iI$, for this model

$$P=\exp\left[-\frac2\hbar\,\mathrm{Im}\int_0^{t_c}(E_+-E_-)\,dt\right].$$

The exponent is the gap accumulated on the way to the complex crossing.

**Q.** Then why not work close to $t_c$ from the start, with perturbation theory in the adiabatic basis?

**A.** At first order that gives the right exponent but the wrong factor in front. Define $\theta$ by $\cot\theta=\alpha t/(2V)$, and take $\phi_+=(\cos\frac\theta2,\sin\frac\theta2)$ and $\phi_-=(-\sin\frac\theta2,\cos\frac\theta2)$. The nonadiabatic coupling is

$$\langle\phi_+|\phi_-'\rangle=-\frac{\theta'}2=\frac{\alpha V}{\alpha^2t^2+4V^2}.$$

Substitute $t=(2V/\alpha)\sinh u$. The coupling times $dt$ becomes $du/(2\cosh u)$. The accumulated gap is $4\nu\int\cosh^2u\,du=\nu(2u+\sinh2u)$. The first-order amplitude therefore has modulus

$$|a_+|=\left|\int_{-\infty}^{\infty}\frac{du}{2\cosh u}\,e^{i\nu(2u+\sinh2u)}\right|.$$

The crossing lies at $u=i\pi/2$. Move the path up to the line $u=i\pi/2+z$, passing just below $z=0$. There $\cosh u=i\sinh z$, and the exponent is $-\pi\nu+i\nu(2z-\sinh2z)$. On real $z$ the second part only oscillates and is stationary at $z=0$ alone, so for large $\nu$ the neighbourhood of the pole dominates:

$$|a_+|\approx e^{-\pi\nu}\left|\frac1{2i}\int\frac{dz}{z}\,e^{-4i\nu z^3/3}\right|.$$

The half circle below the pole gives $i\pi$. The principal value is $-2i\int_0^\infty\sin(4\nu z^3/3)\,dz/z=-2i\cdot\frac13\cdot\frac\pi2=-\frac{i\pi}3$. The sum divided by $2i$ is $\pi/3$.

Thus first order overestimates the amplitude by a factor that tends to $\pi/3\approx1.047$. Numerically the factor is 1.101 at $\nu=2$, 1.070 at $\nu=8$ and 1.053 at $\nu=64$. Higher orders must correct it, however slow the passage. The distant arc avoids this question.

**Q.** Give me numbers.

**A.** Take round model parameters in Hartree atomic units: $V=0.002$, $v=0.001$ and $dF=0.02$. Then

- $\alpha=0.001\times0.02=2\times10^{-5}$;
- $|t_c|=2\times0.002/(2\times10^{-5})=200$, and $|x_c|=0.001\times200=0.2$ bohr;
- $\nu=(0.002)^2/(2\times10^{-5})=0.2$;
- $\mathrm{Im}\int_0^{t_c}(E_+-E_-)\,dt=0.2\pi=0.6283$.

Thus $P=e^{-2\times0.6283}=0.285$, and the lower adiabatic state is kept with probability 0.715.

Changing one parameter at a time shows how the exponent responds:

| Change | $\nu$ | $P$ |
|---|---|---|
| none | 0.2 | 0.2846 |
| $V$ doubled | 0.8 | 0.0066 |
| $v$ doubled | 0.1 | 0.5335 |
| $dF$ halved | 0.4 | 0.0810 |

Direct propagation of the Schrödinger equation, between adiabatic states at large finite times, agrees with the formula within $5\times10^{-5}$ in $P$ in all four cases.

**Q.** And the arc itself? Is $K$ really carried across?

**A.** For $\nu=0.2$, with $R$ in units of $1/\sqrt\alpha$, about 224 atomic time units:

| $R$ | $\lvert K(-R)\rvert$ | $\lvert K(R)\rvert$ | Change in $K$ | Bound (6) |
|---|---|---|---|---|
| 6 | 0.5350 | 0.5358 | $1.8\times10^{-3}$ | 0.239 |
| 12 | 0.5339 | 0.5336 | $2.2\times10^{-4}$ | 0.119 |
| 24 | 0.5336 | 0.5336 | $2.8\times10^{-5}$ | 0.060 |

Both ends approach $e^{-0.2\pi}=0.5335$. The change is far below the bound, which allows $|B|=1$ everywhere on the arc. The accompanying program also checks (2) and (5) numerically.

**Q.** When should I distrust the formula for a real molecule?

**A.** When the model does not describe the region where the transition takes place. The derivation used straight diabats, constant $V$, constant speed and a single passage from far left to far right. Near a turning point the speed changes strongly. If the kinetic energy is not large compared with the energy differences across the transition region, a single prescribed path is doubtful too. After two passages the amplitudes must be added with their phases, so multiplying probabilities can fail. In those cases the boxed result is an approximation whose error has to be examined separately.

## Computed values

The listing of the program is left out; the values it computed are these.

```
coupling V = 0.0020 hartree
speed v = 0.0010 bohr per atomic time unit
slope difference dF = 0.0200 hartree/bohr
a = v dF = 2.000e-05 hartree per atomic time unit
Im t_c = 200.00 atomic time units
Im x_c = 0.2000 bohr
nu = V^2/a = 0.2000
scaled coupling g = 0.44721
time scale 1/sqrt(a) = 223.61 atomic time units
arc integral of energy, radius 1.5|t_c|: Im = -0.628319 (hbar)
arc integral of energy, radius 3.0|t_c|: Im = -0.628319 (hbar)
Im of gap integral from 0 to t_c = 0.628319 (hbar)
hop probability: V, v, dF (atomic units), nu, formula, propagation
  0.0020 0.0010 0.0200 0.200 0.28461 0.28460
  0.0040 0.0010 0.0200 0.800 0.00656 0.00656
  0.0020 0.0020 0.0200 0.100 0.53349 0.53348
  0.0020 0.0010 0.0100 0.400 0.08100 0.08100
example: P = 0.28461, 1-P = 0.71539
|B| at s = -12: 0.03719; at s = +12: 0.84431
line Im s = 1: N(-8) = 0.95172, N(8) = 0.29911, loss integral = 0.65261
N at |s| = 4, angle +45 deg: 0.3942; -45 deg: 8.802e+06
upper arcs: R (1/sqrt(a)), |K(-R)|, |K(R)|, |K(R)-K(-R)|, bound, max N
     6 0.534967 0.535789 1.75e-03 0.2388 1.000000
    12 0.533858 0.533639 2.22e-04 0.1194 1.000000
    24 0.533581 0.533603 2.79e-05 0.0597 1.000000
exp(-pi nu) = 0.533488
first-order amplitude / exact, nu = 2: 1.1014
first-order amplitude / exact, nu = 8: 1.0703
first-order amplitude / exact, nu = 64: 1.0532
pi/3 = 1.0472
all good
```
